**Half-committor size of a growing island**

An island of $n$ atoms gains atoms at rate $a_n\propto n^p$ and loses them at the rate fixed by detailed balance, with free energy $F=-\Delta\mu\,n+\varepsilon\sqrt n$. For a high barrier, the size with equal chances of final growth and dissolution is $n^*+1/2+(1-2p)k_BT/\Delta\mu$, where $n^*$ is the free-energy maximum. The size where the next gain and loss are equally likely is $n^*+1/2-2p\,k_BT/\Delta\mu$. The program solves the first-step equations of the chain and asserts agreement with the resistance sum, with both size laws for three values of $p$, and with the general barrier formula on a second barrier shape. It also asserts agreement with random walks for constant attachment. In the example, $n^*=27.04$ atoms, and the half-committor size is 28.92, 27.54 and 26.11 atoms for $p=0$, $1/2$ and 1. The output also sizes several neglected effects; for islands held at the least perimeter on a square lattice, the sign of the gap at constant attachment depends on the exact driving force. It is negative at the 0.05 eV used here, but positive at 0.048 and 0.053 eV.

## Verification by program

```python
"""Half-committor size of a growing island versus its free-energy maximum.

An island of n atoms gains atoms at rate a_n and loses them at rate d_n, with
detailed balance a_n exp(-F_n/kT) = d_(n+1) exp(-F_(n+1)/kT).
The committor q_n is the chance to reach a large size before dissolving.
Result under test, for F_n = -dmu*n + eps*sqrt(n) and a_n ~ n**p:
    n_half    = n_max + 1/2 + (1 - 2p) kT/dmu     (q = 1/2)
    n_balance = n_max + 1/2 - 2p kT/dmu           (a_n = d_n)
with corrections of order 1/n_max. For a high, smooth barrier that is nearly
parabolic over its width sqrt(var), with a_n changing little over that width,
    n_half = n_max + 1/2 + var*(g*var/3 - s),
var = -kT/F'', g = F'''/kT, s = d ln(a)/dn, all taken at n_max.
Energies in eV, lengths in angstrom; beta_f means F/kT.
"""
import numpy as np
from scipy import constants
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar


def log_loss_rates(beta_f, log_gain):
    """Log of loss rates of all sizes but the first, by detailed balance."""
    return log_gain[:-1] + np.diff(beta_f)


def solve_committor(beta_f, log_gain):
    """Solve the first-step equations; the two end sizes are absorbing."""
    log_loss = log_loss_rates(beta_f, log_gain)[:-1]
    up = 1 / (1 + np.exp(log_loss - log_gain[1:-1]))
    down = 1 - up
    bands = np.zeros((3, up.size))
    bands[0, 1:] = -up[:-1]
    bands[1] = 1
    bands[2, :-1] = -down[1:]
    rhs = np.zeros(up.size)
    rhs[-1] = up[-1]
    return np.concatenate(([0.0], solve_banded((1, 1), bands, rhs), [1.0]))


def half_size(sizes, beta_f, log_gain):
    return np.interp(0.5, solve_committor(beta_f, log_gain), sizes)


def balance_size(sizes, beta_f, log_gain):
    """Size where the next gain and the next loss are equally likely."""
    log_ratio = log_gain[1:] - log_loss_rates(beta_f, log_gain)
    return np.interp(0.0, log_ratio, sizes[1:])


def smooth_maximum(sizes, values):
    """Vertex of the parabola through the three highest neighbouring points."""
    i = int(np.argmax(values))
    left, mid, right = values[i - 1:i + 2]
    return sizes[i] + 0.5 * (left - right) / (left - 2 * mid + right)


# Inputs: model values loosely based on Cu(001). The edge energy of real
# copper is uncertain, and n_max goes as its square.
temperature = 800.0
edge_energy = 0.13
spacing = 2.55
dmu = 0.05
zone_radius = 2000.0
kT = constants.k * temperature / constants.e
eps = 4 * edge_energy
n_max = (eps / (2 * dmu)) ** 2
barrier = dmu * n_max
ratio = kT / dmu
sigma = np.sqrt(2 * n_max * ratio)
sizes = np.arange(1.0, 401.0)
beta_f = (-dmu * sizes + eps * np.sqrt(sizes)) / kT
flat = np.zeros_like(sizes)

# The barrier data against direct numerical maximization and curvature
top = minimize_scalar(lambda n: dmu * n - eps * np.sqrt(n),
                      bounds=(2, 200), method="bounded",
                      options={"xatol": 1e-8})
assert abs(top.x - n_max) < 1e-3 and abs(-top.fun - barrier) < 1e-8
step = 0.1
island_f = lambda n: (-dmu * n + eps * np.sqrt(n)) / kT
curvature = (island_f(n_max + step) - 2 * island_f(n_max)
             + island_f(n_max - step)) / step**2
assert abs(-1 / curvature - sigma**2) < 0.01

print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"edge energy = {edge_energy:.3f} eV per edge atom")
print(f"perimeter coefficient eps = {eps:.3f} eV")
print(f"atomic spacing = {spacing:.2f} angstrom")
print(f"driving force dmu = {dmu:.3f} eV per atom")
print(f"supersaturation exp(dmu/kT) = {np.exp(dmu / kT):.3f}")
print(f"free-energy maximum n_max = {n_max:.2f} atoms")
print(f"barrier = {barrier:.3f} eV = {barrier / kT:.2f} kT")
print(f"kT/dmu = {ratio:.3f} atoms, width sigma = {sigma:.2f} atoms")

# Resistance-sum formula against the linear equations
for p in (0.0, 0.5, 1.0):
    log_gain = p * np.log(sizes)
    resistance = np.exp(beta_f - log_gain)[:-1]
    summed = np.concatenate(([0.0], np.cumsum(resistance)))
    summed /= summed[-1]
    assert np.max(np.abs(summed - solve_committor(beta_f, log_gain))) < 1e-9

# Symmetric barrier: three choices of the smooth rate
def parabola(n):
    return -(n - 60.0) ** 2 / (2 * 49.0)


grid = np.arange(1.0, 121.0)
half_gain = half_size(grid, parabola(grid), np.zeros_like(grid))
grid = np.arange(0.0, 120.0)
half_loss = half_size(grid, parabola(grid),
                      parabola(grid) - parabola(grid + 1))
grid = np.arange(0.0, 121.0)
half_link = half_size(grid, parabola(grid),
                      0.5 * (parabola(grid) - parabola(grid + 1)))
assert abs(half_gain - 60.5) < 1e-9
assert abs(half_loss - 59.5) < 1e-9
assert abs(half_link - 60.0) < 1e-9
print("symmetric barrier with maximum at 60 atoms, half-committor size:")
print(f"  constant gain rate: {half_gain:.3f} atoms")
print(f"  constant loss rate: {half_loss:.3f} atoms")
print(f"  constant geometric-mean rate: {half_link:.3f} atoms")

# Size-dependent attachment alone: parabola of variance 49, slope 0.02
grid = np.arange(1.0, 121.0)
slope = 0.02
half_slope = half_size(grid, parabola(grid), slope * grid)
assert abs(half_slope - (60.5 - slope * 49)) < 0.02
print(f"  gain rate growing as exp({slope:.2f} n): {half_slope:.3f} atoms")

# Island law: the error must fall as 1/n_max when the island is enlarged
print("largest error of the two size laws over p = 0, 1/2, 1:")
for scale in (1, 2, 4):
    big = np.arange(1.0, 400.0 * scale + 1)
    big_f = (-dmu * big + scale * eps * np.sqrt(big)) / kT
    big_max = n_max * scale**2
    worst = 0.0
    for p in (0.0, 0.5, 1.0):
        log_gain = p * np.log(big)
        error_half = (half_size(big, big_f, log_gain) - big_max
                      - 0.5 - (1 - 2 * p) * ratio)
        error_bal = (balance_size(big, big_f, log_gain) - big_max
                     - 0.5 + 2 * p * ratio)
        worst = max(worst, abs(error_half), abs(error_bal))
    assert worst * big_max < 4
    print(f"  n_max = {big_max:.1f} atoms: {worst:.4f} atoms")

# General barrier formula on a different shape, n**(2/3)
drive, center = 0.5, 1000.0
surface = 1.5 * drive * center ** (1 / 3)
general_f = lambda n: -drive * n + surface * n ** (2 / 3)
h = 20.0
second = (general_f(center + h) - 2 * general_f(center)
          + general_f(center - h)) / h**2
third = (general_f(center + 2 * h) - 2 * general_f(center + h)
         + 2 * general_f(center - h) - general_f(center - 2 * h)) / (2 * h**3)
var = -1 / second
big = np.arange(1.0, 2501.0)
for p in (0.0, 2 / 3):
    predicted = 0.5 + var * (third * var / 3 - p / center)
    found = half_size(big, general_f(big), p * np.log(big)) - center
    assert abs(found - predicted) < 0.1
    print(f"n^(2/3) barrier, p = {p:.3f}: shift {found:.3f} atoms, "
          f"formula {predicted:.3f}")

# Worked example
print("island example, sizes in atoms:")
for p in (0.0, 0.5, 1.0):
    log_gain = p * np.log(sizes)
    q = solve_committor(beta_f, log_gain)
    half = np.interp(0.5, q, sizes)
    balance = balance_size(sizes, beta_f, log_gain)
    law = n_max + 0.5 + (1 - 2 * p) * ratio
    q_top = np.interp(n_max, sizes, q)
    q_law = 0.5 - (law - n_max) / (sigma * np.sqrt(2 * np.pi))
    assert abs(q_top - q_law) < 0.01
    edge_shift = spacing * (np.sqrt(half) - np.sqrt(n_max))
    print(f"  p = {p:.1f}: n_half {half:.2f} (law {law:.2f}), "
          f"n_balance {balance:.2f}")
    print(f"    q(n_max) {q_top:.4f} (law {q_law:.4f}), "
          f"island side shift {edge_shift:.3f} angstrom")

# Longer chain
half_flat = half_size(sizes, beta_f, flat)
longer = np.arange(1.0, 801.0)
half_long = half_size(longer, (-dmu * longer + eps * np.sqrt(longer)) / kT,
                      np.zeros_like(longer))
assert abs(half_long - half_flat) < 1e-6
print(f"n_half change, chain 400 to 800 atoms: "
      f"{abs(half_long - half_flat):.1e} atoms")

# Random walks from the integer size nearest the maximum, constant gain rate
rng = np.random.default_rng(7)
start, walkers = int(round(n_max)), 20000
up = np.zeros(sizes.size + 1)
up[2:] = 1 / (1 + np.exp(log_loss_rates(beta_f, flat)))
state = np.full(walkers, start)
grown = 0
while state.size:
    state = state + np.where(rng.random(state.size) < up[state], 1, -1)
    grown += np.count_nonzero(state == sizes.size)
    state = state[(state > 1) & (state < sizes.size)]
fraction = grown / walkers
q_start = solve_committor(beta_f, flat)[start - 1]
spread = np.sqrt(q_start * (1 - q_start) / walkers)
assert abs(fraction - q_start) < 4 * spread
print(f"{walkers} walks from {start} atoms, p = 0: grown {fraction:.4f}, "
      f"q {q_start:.4f}, standard error {spread:.4f}")

# The maximum moves when the free energy is taken per unit of l = sqrt(n)
relabelled = minimize_scalar(
    lambda l: dmu * l**2 - eps * l + kT * np.log(2 * l),
    bounds=(3, 12), method="bounded")
max_in_l = relabelled.x**2
assert abs(max_in_l - (n_max - ratio)) < 0.1
print(f"maximum per unit sqrt(n): {max_in_l:.2f} atoms "
      f"(law {n_max - ratio:.2f})")

# Neglected effects, constant gain rate unless stated
print("neglected effects, maximum and n_half in atoms:")
edge_free = edge_energy + kT * np.log(np.tanh(edge_energy / (2 * kT)))
kink_f = (-dmu * sizes + 4 * edge_free * np.sqrt(sizes)) / kT
log_f = beta_f + np.log(sizes)
for label, changed in (("kinks, square island", kink_f), ("added kT ln n", log_f)):
    peak = smooth_maximum(sizes, changed)
    half = half_size(sizes, changed, flat)
    assert abs(half - peak - 0.5 - ratio) < 0.3
    print(f"  {label}: {peak:.2f}, {half:.2f}, gap {half - peak:.2f}")
print(f"  edge free energy with kinks = {edge_free:.4f} eV per edge atom")

radius = spacing * np.sqrt(sizes / np.pi)
half = half_size(sizes, beta_f, -np.log(np.log(zone_radius / radius)))
radius_top = spacing * np.sqrt(n_max / np.pi)
p_eff = 1 / (2 * np.log(zone_radius / radius_top))
assert abs(half - n_max - 0.5 - (1 - 2 * p_eff) * ratio) < 0.1
print(f"  diffusion field, zone radius {zone_radius:.0f} angstrom: "
      f"{n_max:.2f}, {half:.2f}, effective p {p_eff:.3f}")

# A kink atom has two lateral bonds, each worth two edges
coverage = np.exp((dmu - 4 * edge_energy) / kT)
adatoms = np.pi * (zone_radius / spacing) ** 2 * coverage
left_over = np.log(1 - np.arange(sizes.size + 1) / adatoms)
depleted_f = beta_f - np.cumsum(left_over)[:-1]
peak = smooth_maximum(sizes, depleted_f)
half = half_size(sizes, depleted_f, left_over[1:])
print(f"  depletion: {peak:.2f}, {half:.2f}, gap {half - peak:.2f}")
print(f"  adatom coverage {coverage:.2e}, adatoms in zone {adatoms:.0f}")

# Least perimeter of n unit squares is 2*ceil(2*sqrt(n))
perimeter = 2 * np.ceil(2 * np.sqrt(sizes))
stair_f = (-dmu * sizes + edge_energy * perimeter) / kT
peak = sizes[np.argmax(stair_f)]
half = half_size(sizes, stair_f, flat)
print(f"  staircase perimeter: {peak:.0f}, {half:.2f}, gap {half - peak:.2f}")

print("no test failed")
```

Printed output:

```
temperature = 800 K, kT = 0.06894 eV
edge energy = 0.130 eV per edge atom
perimeter coefficient eps = 0.520 eV
atomic spacing = 2.55 angstrom
driving force dmu = 0.050 eV per atom
supersaturation exp(dmu/kT) = 2.065
free-energy maximum n_max = 27.04 atoms
barrier = 1.352 eV = 19.61 kT
kT/dmu = 1.379 atoms, width sigma = 8.64 atoms
symmetric barrier with maximum at 60 atoms, half-committor size:
  constant gain rate: 60.500 atoms
  constant loss rate: 59.500 atoms
  constant geometric-mean rate: 60.000 atoms
  gain rate growing as exp(0.02 n): 59.520 atoms
largest error of the two size laws over p = 0, 1/2, 1:
  n_max = 27.0 atoms: 0.0699 atoms
  n_max = 108.2 atoms: 0.0167 atoms
  n_max = 432.6 atoms: 0.0039 atoms
n^(2/3) barrier, p = 0.000: shift 3.168 atoms, formula 3.168
n^(2/3) barrier, p = 0.667: shift -0.836 atoms, formula -0.831
island example, sizes in atoms:
  p = 0.0: n_half 28.92 (law 28.92), n_balance 27.55
    q(n_max) 0.4132 (law 0.4132), island side shift 0.454 angstrom
  p = 0.5: n_half 27.54 (law 27.54), n_balance 26.15
    q(n_max) 0.4768 (law 0.4769), island side shift 0.122 angstrom
  p = 1.0: n_half 26.11 (law 26.16), n_balance 24.71
    q(n_max) 0.5429 (law 0.5406), island side shift -0.229 angstrom
n_half change, chain 400 to 800 atoms: 3.9e-14 atoms
20000 walks from 27 atoms, p = 0: grown 0.4107, q 0.4114, standard error 0.0035
maximum per unit sqrt(n): 25.64 atoms (law 25.66)
neglected effects, maximum and n_half in atoms:
  kinks, square island: 18.99, 20.87, gap 1.87
  added kT ln n: 29.74, 31.60, gap 1.86
  edge free energy with kinks = 0.1089 eV per edge atom
  diffusion field, zone radius 2000 angstrom: 27.04, 28.68, effective p 0.089
  depletion: 28.05, 30.11, gap 2.06
  adatom coverage 1.09e-03, adatoms in zone 2115
  staircase perimeter: 31, 29.92, gap -1.08
no test failed
```
